**Uniform doping from a shrinking zone: tests and worked example**

The program tests the statement that a doped zone moving through pure feed grows a crystal of uniform dopant fraction k·X0 when its length follows L = L0 − k·x, for 0 < k ≤ 1. Here x is the crystal length grown, L the separation of the interfaces, X0 the initial dopant atom fraction in the melt, and k the ratio of the atom fractions in solid and melt. A bar frozen and melted cell by cell is asserted to agree with the flat profile, with the general law for other steady shrinkage rates, and with the falling profile for k > 1. In the flat case the largest departure drops from 9.1e-4 to 4.6e-4 when the cell size is halved. The program also asserts the formulas for an unstirred layer, the density convention, evaporation, impure feed and zone-length ripple against numerical solutions of the underlying balances. For 30 cm of gallium-doped germanium with k = 0.087, the zone shrinks from 4.0 to 1.39 cm, whereas a zone of constant length would let the doping fall to 0.52 of its initial value. Of the neglected effects computed here, the unstirred layer is the largest for the assumed inputs: it lowers the end of the crystal to 0.84 of its start unless the shrinkage is corrected.

## Program and output

```python
# Result under test: a doped zone moving through pure feed grows a crystal of
# uniform dopant fraction k*X0 when its length obeys L = L0 - k*x, 0 < k <= 1.
# x: crystal length grown; L: separation of freezing and melting interfaces;
# X: dopant atom fraction in the melt, initially X0; k = X_solid / X_melt;
# shrink: loss of zone length per unit length of crystal grown.
# Lengths are in cm unless a name or comment says otherwise.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, solve_bvp


def freeze_cells(k, shrink, zone0, grown, cell):
    """Freeze and melt a bar cell by cell; return x and X_solid/(k*X0)."""
    n0 = round(zone0 / cell)
    steps = round(grown / cell)
    melted_to = n0
    dopant = float(n0)
    solid = np.empty(steps)
    for i in range(steps):
        solid[i] = k * dopant / (melted_to - i)
        dopant -= solid[i]
        target = n0 + math.floor((1 - shrink) * (i + 1))
        while melted_to < target:      # pure feed melts: no dopant enters
            melted_to += 1
        while melted_to > target:      # the feed side freezes as well
            dopant -= k * dopant / (melted_to - i - 1)
            melted_to -= 1
    return np.arange(steps) * cell, solid / k


def power_profile(x, k, shrink, zone0):
    if shrink == 0:
        return np.exp(-k * x / zone0)
    return (1 - shrink * x / zone0) ** (k / shrink - 1)


def integrate_balance(k, melt_rate, zone0, grown, feed=0.0, loss=0.0):
    """Integrate zone length and dopant content; return x, L and X/X0.
    feed: feed fraction over X0; loss: evaporated share of dopant per cm."""
    def rates(x, state):
        length, dopant = state
        melting = melt_rate(x)
        return [melting - 1,
                feed * melting - k * dopant / length - loss * dopant]
    x = np.linspace(0, grown, 3001)
    sol = solve_ivp(rates, (0, grown), [zone0, zone0], t_eval=x,
                    rtol=1e-10, atol=1e-12, max_step=0.1)
    assert sol.success
    return x, sol.y[0], sol.y[1] / sol.y[0]


# Inputs: round process values and rough material values for Ga in Ge
k = 0.087
zone0, grown = 4.0, 30.0
width, depth = 4.0, 2.5
target = 1e15                  # Ga atoms per cm3 of crystal
speed_h = 2.0                  # growth rate, cm/h
rho_solid, rho_melt = 5.3, 5.6  # g/cm3 near the melting point
mass_ge, mass_ga = 72.63, 69.723  # g/mol
diffusivity, layer = 1e-4, 0.03   # cm2/s, cm
temperature, vapour_pa = 1211.0, 0.1  # K, Pa (pure Ga)
feed_density = 1e13            # Ga atoms per cm3 of feed
ripple, period = 0.05, 5.0     # zone-length error amplitude and period
speed = speed_h / 3600
area = width * depth

# Flat profile and general law against the cell-by-cell bar
for kk, shrink, length in [(k, k, grown), (0.35, 0.35, 8.0), (k, 0.0, grown),
                           (0.35, 0.2, 8.0), (0.35, 1.0, 2.0)]:
    x, profile = freeze_cells(kk, shrink, zone0, length, 0.001)
    law = power_profile(x, kk, shrink, zone0)
    # tolerance: the cell bar can misplace an interface by one cell
    assert np.max(np.abs(profile / law - 1)) < 2e-3
spreads = []
for cell in (0.002, 0.001):
    x, profile = freeze_cells(k, k, zone0, grown, cell)
    spreads.append(np.max(np.abs(profile - 1)))
assert spreads[1] < 0.7 * spreads[0]
deposited = k * np.sum(profile) * 0.001 / zone0
assert abs(deposited - k * grown / zone0) < 1e-3

# For k > 1 the same rule makes both interfaces freeze and uniformity fails
k_high, grown_high = 1.5, 1.5
x, profile = freeze_cells(k_high, k_high, zone0, grown_high, 0.001)
law = (1 - k_high * x / zone0) ** (k_high - 1)
assert np.max(np.abs(profile / law - 1)) < 3e-3
high_end = profile[-1]
assert high_end < 0.9

# Worked example
zone_end = zone0 - k * grown
host_density = rho_solid * const.N_A / mass_ge
melt_fraction = target / host_density / k
ga_atoms = melt_fraction * host_density * area * zone0
ga_micrograms = ga_atoms / const.N_A * mass_ga * 1e6
constant_end = power_profile(grown, k, 0.0, zone0)


def steady(x):
    return 1 - k


# Stagnant layer: diffusion problem solved numerically, z in layer thicknesses
peclet = speed * layer / diffusivity
z = np.linspace(0, 1, 21)
bvp = solve_bvp(lambda s, y: np.vstack([y[1], -peclet * y[1]]),
                lambda ya, yb: np.array([ya[1] + peclet * (1 - k) * ya[0],
                                         yb[0] - 1]),
                z, np.vstack([np.ones(21), np.zeros(21)]), tol=1e-8)
k_eff = k / (k + (1 - k) * math.exp(-peclet))
assert bvp.success and abs(k * bvp.y[0, 0] / k_eff - 1) < 1e-5
mixing_end = integrate_balance(k_eff, steady, zone0, grown)[2][-1]
assert abs(mixing_end - power_profile(grown, k_eff, k, zone0)) < 1e-6
retuned = integrate_balance(k_eff, lambda x: 1 - k_eff, zone0, grown)
assert np.max(np.abs(retuned[2] - 1)) < 1e-6

# Density: k read as a ratio per volume; melt mass and volume kept apart
k_from_volume = k * rho_melt / rho_solid


def density_end(shrink):
    def rates(x, state):
        melt_mass, dopant = state
        melt_volume = melt_mass / rho_melt
        return [-rho_solid * shrink, -k * dopant / melt_volume]
    start = [rho_solid * zone0, 1.0]
    sol = solve_ivp(rates, (0, grown), start, rtol=1e-10, atol=1e-12)
    assert sol.success
    return (sol.y[1, -1] / sol.y[0, -1]) / (start[1] / start[0])


assert abs(density_end(k_from_volume) - 1) < 1e-6
density_drop = density_end(k)
assert abs(density_drop
           - power_profile(grown, k_from_volume, k, zone0)) < 1e-6

# Evaporation into vacuum, ideal dilute melt, rough pressure; SI then cm/s
atom_mass = mass_ga * 1e-3 / const.N_A
melt_density = rho_melt * 1e6 * const.N_A / mass_ge
evaporation = 100 * vapour_pa / (melt_density * math.sqrt(
    2 * math.pi * atom_mass * const.k * temperature))
loss = evaporation / (speed * depth)
evaporation_end = integrate_balance(k, steady, zone0, grown, loss=loss)[2][-1]
assert abs(evaporation_end - math.exp(-loss * grown)) < 1e-6

# Impure feed
feed_ratio = feed_density / (target / k)
feed_end = integrate_balance(k, steady, zone0, grown, feed=feed_ratio)[2][-1]
feed_rise = feed_density * (1 - k) * math.log(zone0 / zone_end)
assert abs((feed_end - 1) * target / feed_rise - 1) < 1e-4

# Zone-length ripple; the feed side must keep melting throughout
q = 2 * math.pi / period
assert ripple * q < 1 - k
x, lengths, profile = integrate_balance(
    k, lambda s: 1 - k + ripple * q * math.cos(q * s), zone0, grown)
peak = np.argmax(np.abs(profile - 1))
ripple_max = abs(profile[peak] - 1)
ripple_estimate = ripple / (zone0 - k * x[peak])
# tolerance: the estimate is of first order in ripple / zone length
assert abs(ripple_max / ripple_estimate - 1) < 0.2

print("INPUTS (material values rough)")
print(f"distribution coefficient k: {k:.3f}")
print(f"initial zone length: {zone0:.1f} cm")
print(f"crystal length: {grown:.1f} cm")
print(f"bar width, depth: {width:.1f}, {depth:.1f} cm")
print(f"bar section: {area:.1f} cm2")
print(f"target Ga density in crystal: {target:.2e} cm^-3")
print(f"growth rate: {speed_h:.1f} cm/h")
print(f"solid, melt density: {rho_solid:.1f}, {rho_melt:.1f} g/cm3")
print(f"molar mass Ge, Ga: {mass_ge:.2f}, {mass_ga:.3f} g/mol")
print("IDEAL ZONE PROGRAM")
print(f"feed melting rate: {(1 - k) * speed_h:.3f} cm/h")
print(f"feed consumed: {(1 - k) * grown:.2f} cm")
print(f"final zone length: {zone_end:.2f} cm")
print(f"longest possible crystal L0/k: {zone0 / k:.1f} cm")
print(f"Ge atom density in crystal: {host_density:.3e} cm^-3")
print(f"initial Ga atom fraction in melt: {melt_fraction:.3e}")
print(f"Ga charge: {ga_atoms:.3e} atoms")
print(f"Ga charge: {ga_micrograms:.1f} micrograms")
print(f"share of Ga deposited: {k * grown / zone0:.4f}")
print(f"constant-length zone, end/start Ga: {constant_end:.3f}")
print("CELL-BY-CELL TEST")
print(f"largest departure, 0.002 cm cells: {spreads[0]:.2e}")
print(f"largest departure, 0.001 cm cells: {spreads[1]:.2e}")
print(f"k > 1 test: k = {k_high:.1f}, grown {grown_high:.1f} cm")
print(f"k > 1 test, end/start dopant: {high_end:.3f}")
print("NEGLECTED EFFECTS, each alone")
print(f"layer thickness: {layer:.2f} cm")
print(f"melt diffusivity: {diffusivity:.1e} cm2/s")
print(f"layer exponent v*s/D: {peclet:.3f}")
print(f"effective k: {k_eff:.4f}")
print(f"layer, shrinkage k: end/start Ga: {mixing_end:.3f}")
print(f"final zone if shrinkage is k_eff: {retuned[1][-1]:.2f} cm")
print(f"shrinkage if k is per volume: {k_from_volume:.4f}")
print(f"density ignored: end/start Ga: {density_drop:.3f}")
print(f"melt temperature: {temperature:.0f} K")
print(f"Ga vapour pressure: {vapour_pa:.1f} Pa")
print(f"evaporation velocity: {evaporation:.2e} cm/s")
print(f"evaporation: end/start Ga: {evaporation_end:.3f}")
print(f"Ga density in feed: {feed_density:.1e} cm^-3")
print(f"impure feed: rise at crystal end: {feed_rise:.2e} cm^-3")
print(f"impure feed: end/target Ga: {feed_end:.4f}")
print(f"zone-length ripple amplitude: {ripple:.2f} cm")
print(f"ripple period in crystal: {period:.1f} cm")
print(f"ripple: largest Ga departure: {100 * ripple_max:.2f} %")
print(f"ripple: first-order estimate: {100 * ripple_estimate:.2f} %")
print(f"ripple: position of largest departure: {x[peak]:.2f} cm")
print("verified")
```

It prints:

```
INPUTS (material values rough)
distribution coefficient k: 0.087
initial zone length: 4.0 cm
crystal length: 30.0 cm
bar width, depth: 4.0, 2.5 cm
bar section: 10.0 cm2
target Ga density in crystal: 1.00e+15 cm^-3
growth rate: 2.0 cm/h
solid, melt density: 5.3, 5.6 g/cm3
molar mass Ge, Ga: 72.63, 69.723 g/mol
IDEAL ZONE PROGRAM
feed melting rate: 1.826 cm/h
feed consumed: 27.39 cm
final zone length: 1.39 cm
longest possible crystal L0/k: 46.0 cm
Ge atom density in crystal: 4.395e+22 cm^-3
initial Ga atom fraction in melt: 2.616e-07
Ga charge: 4.598e+17 atoms
Ga charge: 53.2 micrograms
share of Ga deposited: 0.6525
constant-length zone, end/start Ga: 0.521
CELL-BY-CELL TEST
largest departure, 0.002 cm cells: 9.09e-04
largest departure, 0.001 cm cells: 4.64e-04
k > 1 test: k = 1.5, grown 1.5 cm
k > 1 test, end/start dopant: 0.662
NEGLECTED EFFECTS, each alone
layer thickness: 0.03 cm
melt diffusivity: 1.0e-04 cm2/s
layer exponent v*s/D: 0.167
effective k: 0.1012
layer, shrinkage k: end/start Ga: 0.842
final zone if shrinkage is k_eff: 0.96 cm
shrinkage if k is per volume: 0.0919
density ignored: end/start Ga: 0.942
melt temperature: 1211 K
Ga vapour pressure: 0.1 Pa
evaporation velocity: 1.95e-06 cm/s
evaporation: end/start Ga: 0.959
Ga density in feed: 1.0e+13 cm^-3
impure feed: rise at crystal end: 9.65e+12 cm^-3
impure feed: end/target Ga: 1.0097
zone-length ripple amplitude: 0.05 cm
ripple period in crystal: 5.0 cm
ripple: largest Ga departure: 3.43 %
ripple: first-order estimate: 3.34 %
ripple: position of largest departure: 28.75 cm
verified
```
